# How depleted implant stripes come to act as an averaged dose: a numerical check

```python
"""
Result under test: fully depleted implant stripes (dose D, width w, pitch p,
depth d) give, below the implant, the field of a uniform layer of dose D*w/p
plus a ripple whose fundamental is
    E1(z) = (q D/eps) sin(pi w/p)/pi * (exp(k d)-1)/(k d) * exp(-k z), k = 2 pi/p.
Also tested: an oxide on top, anisotropic permittivity, the ends of a finite
array, and the lateral field that leaves no place for holes in the stripes.

x: across the stripes, z: depth from the semiconductor surface (both in um).
Potentials are in V and fields in V/um inside the program (100 V/um = 1 MV/cm).
Acceptor charge is negative. eps_x, eps_z, eps_top are relative permittivities
of the semiconductor along x and z and of the medium above the surface.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import diags, identity, kron, lil_matrix
from scipy.sparse.linalg import splu
from scipy.special import erf

# ---- chosen inputs (rough typical values for a 4H-SiC termination) ----
dose_cm2 = 6.0e12
pitch, width, depth = 2.0, 1.0, 0.5
eps_iso, eps_ox = 10.0, 3.9
eps_inplane, eps_caxis = 9.7, 10.3
mean_lateral = 100.0            # V/um
critical_field = 250.0          # V/um, rough, along the c axis (lower in plane)
donor_cm3 = 3.0e15
oxide_charge_cm2 = 1.0e12       # rough
straggle = 0.1                  # um, rough lateral straggle
width_error = 0.1               # um
gap_volt = 3.26                 # V, rough band gap over q
temperature = 450.0             # K

MV = 100.0                      # V/um in one MV/cm
fill = width / pitch
k1 = 2 * np.pi / pitch
eps0_um = const.epsilon_0 * 1e-6                      # F/um
sheet = -const.e * dose_cm2 * 1e-8 / eps0_um          # charge/eps0, V/um
stripe_step = abs(sheet) / eps_iso
mean_step = fill * stripe_step


def ripple(x, z, eps_x, eps_z, eps_top, n_max=400):
    """Harmonic sum for the ripple: potential, E_x, E_z on the grid (z, x)."""
    eps_g = np.sqrt(eps_x * eps_z)
    gamma = (eps_g - eps_top) / (eps_g + eps_top)
    phi = np.zeros((len(z), len(x)))
    ex, ez = phi.copy(), phi.copy()
    inside = z < depth
    for n in range(1, n_max + 1):
        k = n * k1
        kap = k * np.sqrt(eps_x / eps_z)
        sig = 2 * sheet * np.sin(n * np.pi * fill) / (n * np.pi)
        top = np.exp(-kap * z)
        bot = np.exp(-kap * np.abs(z - depth))
        direct = np.where(inside, 2 - top - bot, bot - top) / (kap * depth)
        slope = np.where(inside, top - bot, top - bot) / depth
        image = gamma * (1 - np.exp(-kap * depth)) / (kap * depth) * top
        amp = direct + image
        damp = slope - kap * image
        phi += np.outer(sig / (2 * eps_g * k) * amp, np.cos(k * x))
        ex += np.outer(sig / (2 * eps_g) * amp, np.sin(k * x))
        ez -= np.outer(sig / (2 * eps_g * k) * damp, np.cos(k * x))
    return phi, ex, ez


def fundamental(z, eps_x, eps_z, eps_top):
    """Amplitude of the fundamental of E_x below the implant."""
    eps_g = np.sqrt(eps_x * eps_z)
    gamma = (eps_g - eps_top) / (eps_g + eps_top)
    kap = k1 * np.sqrt(eps_x / eps_z)
    spread = (np.exp(kap * depth) - 1) / (kap * depth)
    oxide_factor = 1 + gamma * np.exp(-kap * depth)
    return (abs(sheet) / eps_g * np.sin(np.pi * fill) / np.pi
            * spread * oxide_factor * np.exp(-kap * z))


def solve_poisson(eps_x, eps_z, eps_top, h=0.025, z_top=-3.0, z_end=5.0):
    """Finite volumes: potential of stripes minus that of the averaged layer."""
    nx, nz = round(pitch / h), round((z_end - z_top) / h)
    x = -pitch / 2 + (np.arange(nx) + 0.5) * h
    z = z_top + (np.arange(nz) + 0.5) * h
    row_x = np.where(z > 0, eps_x, eps_top)
    row_z = np.where(z > 0, eps_z, eps_top)
    face = 2 * row_z[1:] * row_z[:-1] / (row_z[1:] + row_z[:-1])
    lower = np.concatenate(([2 * row_z[0]], face))
    upper = np.concatenate((face, [2 * row_z[-1]]))
    op_z = diags([-face, lower + upper, -face], [-1, 0, 1]) / h**2
    op_x = lil_matrix((nx, nx))
    for i in range(nx):
        op_x[i, i] = 2 / h**2
        op_x[i, (i + 1) % nx] = -1 / h**2
        op_x[i, (i - 1) % nx] = -1 / h**2
    matrix = kron(op_z, identity(nx)) + kron(diags(row_x), op_x.tocsr())
    layer = ((z > 0) & (z < depth)) * sheet / depth
    striped = np.outer(layer, np.abs(x) < width / 2)
    averaged = np.outer(layer, np.full(nx, fill))
    lu = splu(matrix.tocsc())
    diff = lu.solve(striped.ravel()) - lu.solve(averaged.ravel())
    return x, z[z > 0], diff.reshape(nz, nx)[z > 0], h


def array_deviation(zeta, cells, w):
    """E_x - i E_z of a finite thin array minus that of a uniform strip with
    the same total charge and extent; zeta = x + i z, z from the sheet."""
    centre = (np.arange(cells) - (cells - 1) / 2) * pitch
    half = cells * pitch / 2
    stripes = np.sum(np.log(zeta - centre + w / 2)
                     - np.log(zeta - centre - w / 2))
    uniform = w / pitch * (np.log(zeta + half) - np.log(zeta - half))
    return sheet / eps_iso / (2 * np.pi) * (stripes - uniform)


# ---- test: Fourier series and bound against explicit sums over strips ----
n = np.arange(1, 401)
for w in (0.6, 1.0):
    for z in (0.2, 0.5, 1.0, 2.0):
        r = np.exp(-k1 * z)
        bound = stripe_step / np.pi * np.log(1 / (1 - r))
        for x in np.linspace(0.0, 1.0, 11):
            direct = array_deviation(x + 1j * z, 4001, w)
            series = sheet / eps_iso / np.pi * np.sum(
                -1j * np.sin(n * np.pi * w / pitch) / n
                * np.exp(1j * n * k1 * (x + 1j * z)))
            assert abs(direct - series) < 1e-5 * stripe_step * r
            assert abs(direct) <= bound

# ---- test: finite-volume Poisson solution in three dielectric cases ----
cases = {"uniform": (eps_iso, eps_iso, eps_iso),
         "oxide": (eps_iso, eps_iso, eps_ox),
         "anisotropic": (eps_inplane, eps_caxis, eps_ox)}
rates, fv = {}, {}
for name, eps in cases.items():
    x, z, phi, h = solve_poisson(*eps)
    fv[name] = phi
    upper_part = z < 3.0
    formula = ripple(x, z[upper_part], *eps)[0]
    assert np.max(np.abs(phi[upper_part] - formula)) < 0.01 * np.max(np.abs(phi))
    first = np.abs(2 * np.mean(phi * np.cos(k1 * x), axis=1)) * k1
    a, b = np.argmin(np.abs(z - 1.0)), np.argmin(np.abs(z - 2.0))
    rates[name] = np.log(first[a] / first[b]) / (z[b] - z[a])
    expected_rate = k1 * np.sqrt(eps[0] / eps[1])
    assert abs(rates[name] / expected_rate - 1) < 3e-3
    assert abs(first[b] / fundamental(z[b], *eps) - 1) < 0.01

# ---- test: ends of a finite array act as line dipoles ----
cells = 41
half = cells * pitch / 2
dipole = sheet / eps_iso * fill * (width**2 - pitch**2) / 24
for r in (15.0, 30.0):
    point = half + 1j * r
    expected = dipole / (2 * np.pi) * (1 / (point - half)**2
                                       - 1 / (point + half)**2)
    assert abs(array_deviation(point, cells, width) / expected - 1) < 0.02
end_depth = 4.0
end_field = abs(array_deviation(half + 1j * end_depth, cells, width))
sheet_ripple = (stripe_step * np.sin(np.pi * fill) / np.pi
                * np.exp(-k1 * end_depth))

# ---- near field with oxide, and the condition for full depletion ----
xg, zg = np.linspace(-1, 1, 161), np.linspace(0, 3, 121)
_, ex, ez = ripple(xg, zg, *cases["oxide"])
in_stripe = np.outer(zg <= depth, np.abs(xg) <= width / 2 + 1e-9)
sufficient_field = np.max(np.abs(ex[in_stripe]))
phi_ox = fv["oxide"]
face_field = np.abs(np.roll(phi_ox, -1, axis=1) - phi_ox) / h
assert abs(np.max(face_field) / sufficient_field - 1) < 0.04

mean_phi = np.where(z < depth, mean_step * z**2 / (2 * depth),
                    mean_step * (z - depth / 2))
total_phi = phi_ox + mean_phi[:, None]


def holes_can_stay(lateral):
    """True if the potential has a local minimum (oxide blocks the top)."""
    right = np.roll(total_phi, -1, axis=1) - lateral * h
    left = np.roll(total_phi, 1, axis=1) + lateral * h
    wall = np.full((1, total_phi.shape[1]), np.inf)
    above = np.vstack((wall, total_phi[:-1]))
    below = np.vstack((total_phi[1:], -wall))
    nearest = np.minimum(np.minimum(left, right), np.minimum(above, below))
    return bool(np.any(total_phi < nearest))


scan = np.arange(0.0, 150.5, 1.0)
stay = np.array([holes_can_stay(e) for e in scan])
assert stay[0]
threshold = scan[np.max(np.nonzero(stay)[0]) + 1]
assert threshold <= 1.02 * sufficient_field + 1.0
assert mean_lateral > sufficient_field and not holes_can_stay(mean_lateral)

mean_ez = -mean_step * np.minimum(zg / depth, 1.0)
peak = np.max(np.hypot(mean_lateral + ex, ez + mean_ez[:, None]))
averaged_peak = np.hypot(mean_lateral, mean_step)

# ---- test: lateral straggle damps the fundamental ----
xs = (np.arange(4000) + 0.5) * pitch / 4000 - pitch / 2
root = np.sqrt(2) * straggle
blurred = 0.5 * (erf((xs + width / 2) / root) - erf((xs - width / 2) / root))
straggle_factor = np.exp(-(k1 * straggle)**2 / 2)
coefficient = 2 * np.mean(blurred * np.cos(k1 * xs))
assert abs(coefficient / (2 * np.sin(np.pi * fill) / np.pi)
           - straggle_factor) < 1e-4

# ---- ripple against depth in uniform permittivity ----
uni = cases["uniform"]
depth_list = np.array([0.5, 1.0, 2.0, 3.0, 4.0])
_, ux, uz = ripple(xg, depth_list, *uni)
total_ripple = np.max(np.hypot(ux, uz), axis=1)
first_ripple = fundamental(depth_list, *uni)
assert np.all(np.abs(total_ripple[2:] / first_ripple[2:] - 1) < 1e-3)
one_percent = np.log(fundamental(0.0, *uni) / (0.01 * mean_step)) / k1
_, px, pz = ripple(xg, np.array([one_percent]), *uni)
assert abs(np.max(np.hypot(px, pz)) / (0.01 * mean_step) - 1) < 0.01

# ---- printed numbers ----
print(f"stripe dose: {dose_cm2:.2e} cm^-2")
print(f"pitch, width, implant depth: {pitch:.2f}, {width:.2f}, {depth:.2f} um")
print(f"fill factor: {fill:.3f}")
print(f"averaged dose: {fill * dose_cm2:.2e} cm^-2")
print(f"relative permittivity, isotropic model: {eps_iso:.2f}")
print(f"relative permittivity, oxide: {eps_ox:.2f}")
print(f"relative permittivity, in plane and c axis: {eps_inplane}, {eps_caxis}")
print(f"stripe field step qD/eps: {stripe_step / MV:.4f} MV/cm")
print(f"mean field step qfD/eps: {mean_step / MV:.4f} MV/cm")
print(f"k = 2 pi/p: {k1:.4f} um^-1")
print(f"implant depth factor: {np.expm1(k1 * depth) / (k1 * depth):.4f}")
print(f"fundamental extrapolated to z=0: {fundamental(0., *uni) / MV:.4f} MV/cm")
for zz, e1, et in zip(depth_list, first_ripple, total_ripple):
    print(f"z={zz:.1f} um: fundamental {e1 / MV:.3e}, "
          f"whole ripple {et / MV:.3e} MV/cm, "
          f"fundamental/mean step {e1 / mean_step:.2e}")
print(f"depth where fundamental is 1% of mean step: {one_percent:.3f} um")
for name in cases:
    print(f"decay rate from Poisson solution, {name}: {rates[name]:.4f} um^-1")
ox2 = fundamental(2.0, *cases["oxide"])
an2 = fundamental(2.0, *cases["anisotropic"])
print(f"oxide/uniform fundamental below implant: {ox2 / first_ripple[2]:.4f}")
print(f"anisotropic/isotropic E_x at 2 um, with oxide: {an2 / ox2:.4f}")
print(f"finite array: {cells} cells, depth below its end {end_depth:.1f} um")
print(f"end deviation there (thin sheet): {end_field / MV:.3e} MV/cm")
print(f"periodic ripple there (thin sheet): {sheet_ripple / MV:.3e} MV/cm")
print(f"end deviation/mean step: {end_field / mean_step:.2e}")
print(f"mean lateral field chosen: {mean_lateral / MV:.3f} MV/cm")
print(f"lateral field sufficient for depletion: {sufficient_field / MV:.3f} MV/cm")
print(f"field where minima vanish in the scan (slightly high from the coarse grid): {threshold / MV:.2f} MV/cm")
print(f"peak field near stripes: {peak / MV:.3f} MV/cm")
print(f"peak field of averaged layer: {averaged_peak / MV:.3f} MV/cm")
print(f"rough critical field along c axis: {critical_field / MV:.2f} MV/cm")
print(f"peak (mostly in plane)/c-axis critical field: {peak / critical_field:.3f}")
print(f"rough band gap: {gap_volt:.2f} eV")
print(f"tunnelling distance at peak field: {gap_volt / peak * 1e3:.1f} nm")
print(f"largest ripple potential with oxide: {np.max(np.abs(phi_ox)):.2f} V")
print(f"thermal voltage at {temperature:.0f} K: "
      f"{const.k * temperature / const.e:.4f} V")
print(f"drift donors: {donor_cm3:.1e} cm^-3")
print(f"donors within implant depth/averaged dose: "
      f"{donor_cm3 * depth * 1e-4 / (fill * dose_cm2):.3f}")
print(f"rough oxide charge: {oxide_charge_cm2:.1e} cm^-2")
print(f"oxide charge/averaged dose: {oxide_charge_cm2 / (fill * dose_cm2):.3f}")
print(f"lateral straggle: {straggle:.2f} um")
print(f"fundamental reduced by straggle to: {straggle_factor:.4f}")
print(f"stripe width error: {width_error:.2f} um")
print(f"relative averaged-dose error from it: {width_error / width:.3f}")
print("all tests passed")
```

Running it gives:

```
stripe dose: 6.00e+12 cm^-2
pitch, width, implant depth: 2.00, 1.00, 0.50 um
fill factor: 0.500
averaged dose: 3.00e+12 cm^-2
relative permittivity, isotropic model: 10.00
relative permittivity, oxide: 3.90
relative permittivity, in plane and c axis: 9.7, 10.3
stripe field step qD/eps: 1.0857 MV/cm
mean field step qfD/eps: 0.5429 MV/cm
k = 2 pi/p: 3.1416 um^-1
implant depth factor: 2.4258
fundamental extrapolated to z=0: 0.8383 MV/cm
z=0.5 um: fundamental 1.743e-01, whole ripple 2.252e-01 MV/cm, fundamental/mean step 3.21e-01
z=1.0 um: fundamental 3.623e-02, whole ripple 3.645e-02 MV/cm, fundamental/mean step 6.67e-02
z=2.0 um: fundamental 1.566e-03, whole ripple 1.566e-03 MV/cm, fundamental/mean step 2.88e-03
z=3.0 um: fundamental 6.765e-05, whole ripple 6.765e-05 MV/cm, fundamental/mean step 1.25e-04
z=4.0 um: fundamental 2.924e-06, whole ripple 2.924e-06 MV/cm, fundamental/mean step 5.39e-06
depth where fundamental is 1% of mean step: 1.604 um
decay rate from Poisson solution, uniform: 3.1400 um^-1
decay rate from Poisson solution, oxide: 3.1400 um^-1
decay rate from Poisson solution, anisotropic: 3.0472 um^-1
oxide/uniform fundamental below implant: 1.0912
anisotropic/isotropic E_x at 2 um, with oxide: 1.1749
finite array: 41 cells, depth below its end 4.0 um
end deviation there (thin sheet): 7.078e-04 MV/cm
periodic ripple there (thin sheet): 1.205e-06 MV/cm
end deviation/mean step: 1.30e-03
mean lateral field chosen: 1.000 MV/cm
lateral field sufficient for depletion: 0.376 MV/cm
field where minima vanish in the scan (slightly high from the coarse grid): 0.34 MV/cm
peak field near stripes: 1.403 MV/cm
peak field of averaged layer: 1.138 MV/cm
rough critical field along c axis: 2.50 MV/cm
peak (mostly in plane)/c-axis critical field: 0.561
rough band gap: 3.26 eV
tunnelling distance at peak field: 23.2 nm
largest ripple potential with oxide: 8.45 V
thermal voltage at 450 K: 0.0388 V
drift donors: 3.0e+15 cm^-3
donors within implant depth/averaged dose: 0.050
rough oxide charge: 1.0e+12 cm^-2
oxide charge/averaged dose: 0.333
lateral straggle: 0.10 um
fundamental reduced by straggle to: 0.9518
stripe width error: 0.10 um
relative averaged-dose error from it: 0.100
all tests passed
```
